\section*{Why Tetrahedral Dipolar Couplings Cancel in the SiC Silicon Vacancy}

\section{Definitions and conventions}

The negative silicon vacancy in SiC is surrounded by four carbon atoms, each with one dangling lobe pointing into the vacancy. Five electrons occupy the four lobes, and the ground state is an orbital singlet with total spin $S=3/2$. Spins are dimensionless, and energies are divided by Planck's constant $h$, so they are frequencies. The magnetic dipole interaction of electrons $i$ and $j$, at distance $r_{ij}$ along the unit vector $\mathbf n$, is
\begin{equation}
H_{ij}=K\sum_{ab}T_{ab}(\mathbf r_{ij})\,s_i^a s_j^b,\qquad
T_{ab}(\mathbf r)=\frac{\delta_{ab}-3n_an_b}{r^3},\qquad
K=\frac{\mu_0 g^2\mu_B^2}{4\pi h}.
\label{dip}
\end{equation}
Both moments are antiparallel to their spins, so the two minus signs cancel. The contact part of the interaction is proportional to $\mathbf s_i\cdot\mathbf s_j$. It shifts all levels of a multiplet equally and is omitted.

The zero-field splitting is described by a symmetric traceless tensor, $H=\sum_{ab}D_{ab}S_aS_b$. If $z$ is a threefold axis, then $D_{xx}=D_{yy}=-D_{zz}/2$. Using $S_x^2+S_y^2=S(S+1)-S_z^2$,
\begin{equation}
H=D_{zz}\left[\tfrac32S_z^2-\tfrac12S(S+1)\right]
=D\left[S_z^2-\tfrac13S(S+1)\right],\qquad D=\tfrac32D_{zz}.
\label{D}
\end{equation}
For $S=3/2$ the levels $M=\pm3/2$ lie at $+D$ and $M=\pm1/2$ at $-D$, so the splitting is $2D$.

The result to be derived is that $D_{ab}=0$ when the vacancy has full tetrahedral symmetry $T_d$. Two qualifications belong to it. The six pair couplings are equal in strength, $K/r^3$, but not in angular factor; it is the sum of the angular factors that vanishes. And the centre holds three parallel spins shared over four vertices, not four parallel spins, so the sharing has to be examined as well as the geometry.

\section{First derivation: summing the pairs}

\subsection{The geometric sum}

Place the carbons at alternate corners of a cube, $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$. The differences of these vectors give six edges, all of the same length, with directions
\begin{equation}
\frac{(0,1,\pm1)}{\sqrt2},\qquad \frac{(1,0,\pm1)}{\sqrt2},\qquad \frac{(1,\pm1,0)}{\sqrt2}.
\end{equation}
Each Cartesian component is nonzero in four edges, where its square is $1/2$, so $\sum n_a^2=2$ for each $a$. Each off-diagonal product occurs once with each sign and cancels. Therefore
\begin{equation}
\sum_{p<q}n_an_b=2\delta_{ab},\qquad
\sum_{p<q}T_{ab}=\frac{6\delta_{ab}-3\cdot2\delta_{ab}}{r^3}=0.
\label{sum}
\end{equation}

The cancellation can be seen for two spin directions. For spins along $[111]$, the three edges of the opposite face are perpendicular to the spins and have $1-3\cos^2\theta=1$, while the three edges meeting at the axial vertex have $\cos^2\theta=2/3$ and the factor $-1$. For spins along $[001]$, two edges are perpendicular and give $+1$ each, while four are at $45^\circ$ and give $-1/2$ each. Both sums vanish.

The cancellation holds for the tetrahedron, and also for the octahedron and the cube, but not for symmetric arrangements in general. For a planar square of side 1, the $zz$ element along the normal is $4+2/(2\sqrt2)=4.707$, since every pair is perpendicular to the normal and nothing has the opposite sign.

\subsection{From pairs of spins to the total spin}

Consider $N$ spins one-half in their multiplet of maximum spin, $S=N/2$. Because $T_{ab}$ is symmetric and traceless, only the corresponding part of the spin product enters:
\begin{equation}
Q_{ij}^{ab}=\tfrac12\left(s_i^as_j^b+s_i^bs_j^a\right)-\tfrac13\delta_{ab}\,\mathbf s_i\cdot\mathbf s_j .
\end{equation}
Let $Q^{ab}(\mathbf S)$ be the same expression built from the total spin. Expanding $\mathbf S=\sum_i\mathbf s_i$ gives
\begin{equation}
Q^{ab}(\mathbf S)=\sum_{i\ne j}Q_{ij}^{ab}+\sum_iQ_{ii}^{ab}.
\end{equation}
The last sum is zero, because $s^as^b+s^bs^a=\delta_{ab}/2$ for spin one-half. All states of the maximum-spin multiplet are symmetric under exchange of any two spins, so the $N(N-1)$ ordered pairs have the same matrix elements. Within the multiplet
\begin{equation}
Q_{ij}^{ab}\rightarrow\frac{Q^{ab}(\mathbf S)}{N(N-1)}=\frac{Q^{ab}(\mathbf S)}{2S(2S-1)},
\qquad
D_{ab}=\frac{K}{2S(2S-1)}\sum_{i<j}T_{ab}(\mathbf r_{ij}).
\label{proj}
\end{equation}
For two parallel spins separated along $z$, $S=1$ and $T_{zz}=-2/r^3$, so $D_{zz}=-K/r^3$ and $D=-3K/(2r^3)$. This is the scale to be expected without cancellation. For four parallel spins, one at each vertex, $S=2$ and (\ref{sum}) gives $D_{ab}=0$ at once.

\subsection{Three spins on four vertices}

Take four orthonormal lobes, small enough to be treated as points in the dipolar interaction, with hopping between them and a repulsion $U$ for two electrons in one lobe. In the state with $M=3/2$ there are four up electrons and one down electron. The up electrons fill all four lobes and cannot move. The down electron has an orbital with real amplitudes $d_p$, $\sum_pd_p^2=1$. Wherever it sits it meets an up electron, so $U$ adds the same constant to every configuration and does not affect $d_p$.

With probability $d_p^2$, lobe $p$ holds a spin-paired couple and the other three hold parallel spins. The spin operator of a paired lobe gives zero, and site spin operators do not move electrons, so the dipolar energy is an average over the four configurations. A pair of vertices $(p,q)$ contributes when neither is the paired one, which has probability
\begin{equation}
w_{pq}=1-d_p^2-d_q^2 .
\label{w}
\end{equation}
Each vertex belongs to three pairs, so $\sum_{p<q}w_{pq}=6-3=3$, the number of pairs among three spins. Lowering $M$ acts on the spins and leaves $d_p$ unchanged, so (\ref{proj}) applies in each configuration with $2S(2S-1)=6$:
\begin{equation}
D_{ab}=\frac K6\sum_{p<q}w_{pq}\,T_{ab}(\mathbf r_{pq}).
\label{Dw}
\end{equation}
In $T_d$ the down electron occupies the totally symmetric orbital, $d_p=1/2$. All weights are then $1/2$, and
\begin{equation}
D_{ab}=\frac K{12}\sum_{p<q}T_{ab}=0 .
\end{equation}

The role of the sharing shows when it is removed. Freeze the paired couple on the axial carbon. The three spins then occupy a face whose edges are perpendicular to $z$, so that
\begin{equation}
D_{zz}=\frac K6\cdot\frac3{r^3}=\frac K{2r^3},\qquad D_{\rm face}=\frac{3K}{4r^3}.
\label{face}
\end{equation}
For a face with unit normal $\mathbf m$ this is the tensor $(K/4r^3)(3m_am_b-\delta_{ab})$. The four normals lie along the body diagonals, where $\sum m_am_b=\tfrac43\delta_{ab}$, and the four tensors add to $(K/4r^3)(4-4)\delta_{ab}=0$. No single configuration is free of splitting; their equal mixture is.

\section{Second derivation: symmetry of the quartet}

The second route uses neither a pair sum nor a form for the orbitals. Let the quartet be separated from all other states by much more than the spin-dependent interactions. Its four levels are then described by an effective Hamiltonian, a Hermitian $4\times4$ matrix. This matrix is constructed from the full Hamiltonian and the projector on the unperturbed quartet. Both are invariant under time reversal and the operations of the site, and so is the matrix.

Any such matrix is a combination of 16 spin operators: one of rank 0, three of rank 1, five of rank 2 and seven of rank 3, where rank counts the factors of $\mathbf S$ in a symmetric traceless product. Time reversal changes $\mathbf S$ to $-\mathbf S$ and removes the odd ranks in zero magnetic field. What remains is
\begin{equation}
H=c+\sum_{ab}D_{ab}S_aS_b,\qquad D_{ab}=D_{ba},\qquad \sum_aD_{aa}=0 .
\end{equation}
The orbital part is a singlet, which acquires at most a phase under a site operation, and this phase cancels in $H$. Invariance under a rotation $R$ therefore requires $D=RDR^{T}$.

The cube axes are twofold axes of the tetrahedron. The rotation $\mathrm{diag}(1,-1,-1)$ changes the signs of $D_{xy}$ and $D_{xz}$, which must vanish. The rotation $\mathrm{diag}(-1,-1,1)$ does the same for $D_{yz}$. The threefold rotation about $[111]$ permutes $x,y,z$ cyclically, so $D_{xx}=D_{yy}=D_{zz}$. With zero trace,
\begin{equation}
D_{ab}=0,\qquad H=c .
\end{equation}

Time reversal is needed if only the twelve proper rotations are used, because the symmetrized product $S_xS_yS_z$ is invariant under all of them and would otherwise be allowed.

The argument was tested on a random Hermitian, time-even $4\times4$ matrix. Averaged over the twelve tetrahedral rotations, its levels spread by $1.3\times10^{-15}$ in arbitrary units, which is rounding error. Averaged over the three rotations about one axis, the same matrix keeps a spread of 1.836. A single threefold axis does not protect the degeneracy.

\section{What each derivation assumes}

The pair sum assumes one lobe per carbon, point-like lobes, dipolar coupling alone, and first order in that coupling. In return it identifies what cancels and gives the size of $D$ when the cancellation is incomplete.

The symmetry argument assumes an isolated orbital singlet with $S=3/2$, zero magnetic field and the full set of tetrahedral rotations. It covers extended orbitals, exchange, correlation and spin--orbit coupling together, but says nothing about magnitudes once the symmetry is lowered. A uniform outward relaxation of the four carbons preserves both results, since it changes only $r$.

The two differ for $S=2$. The pair sum still gives zero in first order for four parallel spins. Symmetry no longer forbids every splitting, because spin 2 admits rank-4 operators, and $S_x^4+S_y^4+S_z^4$ is cubic-invariant without being constant. The complete protection found here for the quartet does not extend to $S=2$.

Both fail if the paired couple becomes trapped on one carbon: the weights become unequal in the first derivation, and the tetrahedral symmetry is lost in the second. The splitting then rises to the scale of (\ref{face}).

\section{The remainder in trigonal symmetry}

In hexagonal SiC the site has symmetry $C_{3v}$: one carbon lies on the crystal axis and three form a basal triangle. Equation (\ref{Dw}) gives the remainder within the point-lobe model.

\subsection{Unequal sharing}

The spin population of lobe $p$ is $n_p=1-d_p^2$, with sum 3. Let $\varepsilon=n_{\rm bas}-n_{\rm ax}$. From $n_{\rm ax}+3n_{\rm bas}=3$,
\begin{equation}
n_{\rm ax}=\tfrac34(1-\varepsilon),\quad n_{\rm bas}=\tfrac34+\tfrac\varepsilon4,\quad
d_{\rm ax}^2=\tfrac14+\tfrac{3\varepsilon}4,\quad d_{\rm bas}^2=\tfrac14-\tfrac\varepsilon4 .
\end{equation}
By (\ref{w}) an axial--basal pair has weight $(1-\varepsilon)/2$ and a basal--basal pair $(1+\varepsilon)/2$. In the undistorted geometry $T_{zz}$ is $-1/r^3$ for the former and $+1/r^3$ for the latter, with three pairs of each kind:
\begin{equation}
D_{zz}=\frac K6\cdot\frac3{r^3}\left[-\frac{1-\varepsilon}2+\frac{1+\varepsilon}2\right]
=\frac{K\varepsilon}{2r^3},\qquad D=\frac{3K}{4r^3}\,\varepsilon .
\label{eps}
\end{equation}
At $\varepsilon=1$ this returns the frozen face.

To relate $\varepsilon$ to an energy, shift the axial lobe by $v$. Let $G$ be the gap between the symmetric orbital $a=(1,1,1,1)/2$ and the threefold level $t_2$ above it. The shift couples $a$ to the $t_2$ orbital $b=(3,-1,-1,-1)/\sqrt{12}$ with matrix element $v\cdot\frac{\sqrt3}2\cdot\frac12=\sqrt3v/4$. To first order $d=a-(\sqrt3v/4G)\,b$, so
\begin{equation}
d_{\rm ax}=\frac12-\frac{3v}{8G},\qquad
d_{\rm ax}^2\simeq\frac14-\frac{3v}{8G},\qquad
\varepsilon\simeq-\frac v{2G}.
\end{equation}
A lower axial lobe ($v<0$) attracts the down electron, reduces the spin there and makes $D$ positive.

\subsection{Displacement of the axial carbon}

Let the axial carbon be at height $h$ above a basal triangle whose corners lie at distance $\rho$ from the axis. For an axial--basal pair
\begin{equation}
T_{zz}=\frac{\rho^2-2h^2}{(\rho^2+h^2)^{5/2}},\qquad
\frac{dT_{zz}}{dh}=-\frac{4h}{(\rho^2+h^2)^{5/2}}-\frac{5h(\rho^2-2h^2)}{(\rho^2+h^2)^{7/2}} .
\end{equation}
In the regular tetrahedron $h^2=2r^2/3$ and $\rho^2=r^2/3$, so $\rho^2-2h^2=-r^2$ and the derivative is $(-4h+5h)/r^5=\sqrt{2/3}/r^4$. Moving the axial carbon outward by $u$, with the triangle and the sharing held fixed, changes three pairs of weight $1/2$:
\begin{equation}
\delta D_{zz}=\frac K6\cdot3\cdot\frac12\sqrt{\frac23}\,\frac u{r^4},\qquad
\delta D=\frac32\,\delta D_{zz}=\frac{\sqrt6}8\,\frac{K}{r^3}\,\frac ur .
\end{equation}
To first order in both asymmetries,
\begin{equation}
D=\frac K{r^3}\left[\frac34\,\varepsilon+\frac{\sqrt6}8\,\frac ur\right].
\label{final}
\end{equation}
Here $\varepsilon$ is the whole asymmetry of the sharing, whatever its cause. Moving the axial carbon outward also weakens its hopping to the other three lobes. A fractional weakening $\delta$ couples $a$ to $b$ with matrix element $\sqrt3\,\delta G/8$, the same as a lobe shift $v=\delta G/2$, and so adds $-\delta/4$ to $\varepsilon$. This opposes the second term.

The terms may have opposite signs. They cancel when $\varepsilon=-(\sqrt6/6)\,u/r$, so a small $D$ does not by itself prove that the site is nearly tetrahedral.

\section{Worked example and the real centre}

Take round parameters: vacancy--carbon distance $R=0.205$~nm, $u=0.002$~nm, $v=-40$~meV and $G=1$~eV. The edge is $r=\sqrt{8/3}\,R=0.3348$~nm. With $K=52.04$~MHz\,nm$^3$, the coupling scale is $K/r^3=1387$~MHz. A lone parallel pair at this distance would have $D=-2081$~MHz, and three spins frozen on a face $D=1040$~MHz.

The hopping is kept at its undistorted value throughout this example. The asymmetry is then $\varepsilon=0.040/2=0.020$, and the two terms of (\ref{final}) are
\begin{align}
\tfrac34(0.020)(1387~\text{MHz})&=20.8~\text{MHz},\\
\tfrac{\sqrt6}8\,\frac{0.002}{0.3348}\,(1387~\text{MHz})&=2.5~\text{MHz},
\end{align}
together 23.3~MHz. A five-electron calculation with explicit spin operators, on the same point lobes and with $U=3$~eV, gives 24.0~MHz. The first-order result is low by about 3\% of that value, mainly because diagonalization gives $\varepsilon=0.0206$. The splitting is $2D=48$~MHz, or 0.20~$\mu$eV, and $D$ is 2.3\% of the frozen-face value. For the same $u$ and fixed hopping, a lobe shift of about $+5$~meV would make the two terms cancel. The 2.5~MHz is not the full response to $u$: if the displacement weakened the axial hopping by only 1\%, the change in sharing would contribute $-2.6$~MHz. The weakening is probably larger: for this $u$ the overlap of the axial $sp^3$ lobe with a basal one falls by 2 to 4\%, depending on the atomic basis. If the hopping follows the overlap, the sharing term is about $-6$ to $-10$~MHz, and the net response of $D$ to an outward displacement has the sign opposite to the second term of (\ref{final}).

The assumption of point lobes strongly affects the magnitude. With carbon $sp^3$ lobes in the minimal STO-3G basis, including overlap and exchange, the largest element of $D_{ab}$ in $T_d$ is $4\times10^{-12}$~MHz, so the cancellation survives. The remainder, at the same spin populations and displacement, rises from 24 to 47~MHz. The lobe centroids lie 0.039~nm closer to the vacancy than the nuclei. Bringing the spins in by this amount multiplies $r^{-3}$ by $(0.205/0.166)^3\simeq1.9$, which accounts for most of the increase. These numbers depend on the lobes chosen. With Hartree--Fock atomic orbitals in place of STO-3G, the centroid shift becomes 0.043~nm and the remainder about 48~MHz. The hybridization matters more: lobes with 10\% $s$ character give about 41~MHz, and pure $p$ lobes about 29~MHz.

Spin--orbit coupling also contributes in $C_{3v}$. It is not calculated here. The numerical output lists the scale $\zeta^2/(9G)=430$~MHz, for a rough carbon constant $\zeta=4$~meV and an unquenched orbital moment, and its product with $\varepsilon$, 9~MHz. Neither number estimates the contribution: in $T_d$ the orbital angular momentum has no matrix element between the symmetric orbital and $t_2$, so the coupling across $G$ that this scale assumes is absent. Matrix elements within $t_2$ do not vanish, and through them spin--orbit coupling can connect the quartet to doublets of the same configuration. Second-order dipolar coupling has the scale $(K/r^3)^2/G=0.008$~MHz. Doublets separated from the quartet by exchange can lie closer than $G$, but even a gap of 0.1~eV would raise this scale only to 0.08~MHz, which is still negligible here.

In 4H-SiC the negative silicon vacancy occurs at two inequivalent sites, both of $C_{3v}$ symmetry. Their ground-state splittings $2D$ are roughly a few MHz at one site and roughly 70~MHz at the other. The model gives 48~MHz with point lobes and about 93~MHz with $sp^3$ lobes in STO-3G, so asymmetries of a few per cent or less produce splittings of the observed size. This is a statement of scale and not a prediction: $u$ and $v$ were chosen, not computed for either site, and spin density beyond the four carbons is left out. The real centre breaks the assumption of point lobes, which in this model raises the number by a factor between 1.2 (pure $p$ lobes) and 2 ($sp^3$ lobes), before any spin density beyond the four carbons is counted, and that of exact tetrahedral symmetry, which makes it nonzero.

The same sensitivity bears on the use of the centre as a spin sensor or qubit. In the point-lobe model at fixed geometry, (\ref{eps}) changes $D$ by about 10~MHz for each 0.01 change of $\varepsilon$, so local strain or electric fields that alter the sharing shift the resonance. In this model, with fixed nuclei, a shift of that size needs a strong field. With $G=1$~eV, a change of 0.01 in $\varepsilon$ needs a lobe shift of 20~meV, which over the 0.22~nm in height between the axial and basal lobe centroids takes a local field of about 0.9~MV/cm, a sizeable fraction of the breakdown field of SiC. This is again a statement of scale: the shift varies as $1/G$, and finite $sp^3$ lobes nearly double it. At 300~K, $2D/k_BT$ (with $2D$ as an energy) is $8\times10^{-6}$. Thermal equilibrium therefore leaves the two doublets almost equally populated, and a useful polarization between them has to be produced by other means, such as optical pumping. The numerical output lists the main values used here.

\section*{Table of computed values}
\begin{verbatim}
INPUTS
vacancy-carbon distance R = 0.205 nm
axial carbon outward shift u = 0.002 nm
axial lobe energy shift v = -40 meV
a1-t2 gap G = 1.0 eV; on-site repulsion U = 3.0 eV
GEOMETRY AND CANCELLATION
carbon-carbon edge r = 0.3348 nm
factors 1-3cos^2 along [111]: [-1. -1. -1.  1.  1.  1.]
factors 1-3cos^2 along [001]: [-0.5 -0.5 -0.5 -0.5  1.   1. ]
largest element of edge sum times r^3 = 5.3e-16
planar square, side 1: zz element of sum = 4.707
DIPOLAR SCALES (point lobes)
K = 52.041 MHz nm^3
K/r^3 = 1387.2 MHz
D of a lone parallel pair (S=1) = -2080.8 MHz
D of three spins frozen on a face = 1040.4 MHz
largest quartet matrix element in Td = 1.3e-13 MHz
DISTORTED VACANCY (point lobes)
eps, first order = 0.0200; from diagonalization = 0.0206
spin population axial = 0.7345, basal = 0.7552
D from unequal sharing, first order = 20.81 MHz
D from displacement, first order = 2.54 MHz
D total, first order = 23.35 MHz
D total, five-electron calculation = 23.96 MHz
splitting 2D, five-electron calculation = 47.9 MHz
splitting 2D in energy = 198.2 neV
D / D(frozen face) = 0.0230
SYMMETRY TEST, random time-even quartet Hamiltonian
splitting after averaging over T = 1.3e-15 (arb. units)
splitting after averaging over C3 = 1.836 (arb. units)
NEGLECTED: FINITE LOBES (sp3, STO-3G, overlap and exchange)
lobe centroid shift toward vacancy = 0.0388 nm
overlap of two lobes before orthogonalization = 0.020
largest D-tensor element in Td = 4.4e-12 MHz
D frozen face, finite lobes = 1994.9 MHz
D unequal sharing only, finite lobes = 40.40 MHz
D displacement only, finite lobes = 6.39 MHz
D example, finite lobes = 46.71 MHz
NEGLECTED: OTHER EFFECTS
carbon spin-orbit constant (rough) = 4 meV
unquenched spin-orbit scale zeta^2/(9G) = 430 MHz
same times eps (rough C3v part) = 8.9 MHz
second-order dipolar scale (K/r^3)^2/G = 0.0080 MHz
2D/(kT) at 300 K = 7.7e-06
\end{verbatim}
